# Split Conformal Intervals for Machine-Learned Band Gaps

A search for new gate dielectrics may begin with thousands of candidate oxides. Computing every band gap from first principles is expensive, so a model is trained on some computed gaps and predicts the rest. A prediction of 5.8 eV is of little use without an error bar. The model's errors need not be Gaussian, and its own estimate of its uncertainty may be wrong. One remedy is to compute a few more gaps, compare them with the predictions, and use the observed errors to set the width of an interval. How many extra calculations does this take, and what does the interval then promise?

## Setting and claim

Let $f(x)$ be the predicted gap of a material with descriptors $x$. The predictor was trained on materials that are used nowhere below, and is now fixed. There are $n$ calibration materials with descriptors $x_i$ and reference gaps $y_i$, and one new material, numbered $n+1$, whose gap is unknown. The score of a material is its absolute error,

$$S_i=|y_i-f(x_i)|,\qquad i=1,\dots,n+1. \tag{1}$$

The assumption is exchangeability: given the training set, the joint distribution of the $n+1$ pairs $(x_i,y_i)$ is unchanged by any reordering. Independent draws from one population satisfy this. Since $f$ is fixed and each score is the same function of its own pair, the scores are exchangeable too. Neither the shape of the error distribution nor the quality of $f$ enters.

Choose a tolerated miss probability $\alpha$, here $1/20$, and define

$$k=\lceil(1-\alpha)(n+1)\rceil, \tag{2}$$

where $\lceil z\rceil$ is the smallest integer not below $z$. Let $q$ be the $k$-th smallest of the $n$ calibration scores. If $k=n+1$ there is no such score, and $q=\infty$. The split conformal interval is $[f(x_{n+1})-q,\;f(x_{n+1})+q]$, which contains $y_{n+1}$ precisely when $S_{n+1}\le q$. The claim is

$$P(S_{n+1}\le q)\;\ge\;\frac{k}{n+1}\;\ge\;1-\alpha . \tag{3}$$

The probability is marginal: it averages over the calibration set and the new material together.

## Proof of coverage

The threshold $q$ treats the new score differently from the others. The first step replaces it by a threshold that treats all scores alike. Let $S_{(k)}$ be the $k$-th smallest of all $n+1$ scores, the new one included. Then

$$S_{n+1}\le q\quad\Longleftrightarrow\quad S_{n+1}\le S_{(k)} . \tag{4}$$

For $k=n+1$ both sides always hold, because $q$ is infinite and $S_{(n+1)}$ is the largest score. Now take $k\le n$.

- From right to left: adding a score to a list cannot raise its $k$-th smallest member, so $S_{(k)}\le q$. Hence $S_{n+1}\le S_{(k)}$ implies $S_{n+1}\le q$.
- From left to right: suppose instead that $S_{n+1}>S_{(k)}$. At least $k$ of the $n+1$ scores are at most $S_{(k)}$, and the new score is not among them. So at least $k$ calibration scores are at most $S_{(k)}$, which means $q\le S_{(k)}<S_{n+1}$. The left side of (4) then fails as well.

Neither argument assumed distinct scores. By the definition of $S_{(k)}$,

$$\sum_{i=1}^{n+1}\mathbf 1\{S_i\le S_{(k)}\}\ge k, \tag{5}$$

where $\mathbf 1\{\cdot\}$ is 1 if the statement holds and 0 otherwise. Without ties the sum equals $k$. The expectation of (5) is

$$\sum_{i=1}^{n+1}P(S_i\le S_{(k)})\ge k. \tag{6}$$

Exchanging material $i$ with material $n+1$ leaves $S_{(k)}$ unchanged, since it depends on the list and not on its order, and it leaves the joint distribution unchanged by assumption. All $n+1$ terms in (6) are therefore equal, so $(n+1)\,P(S_{n+1}\le S_{(k)})\ge k$. With (4) this is the first inequality in (3). The second follows from (2), since $k\ge(1-\alpha)(n+1)$.

If ties have probability zero, (5) and (6) are equalities and the coverage equals $k/(n+1)$. Because $k<(1-\alpha)(n+1)+1$, it then lies below $1-\alpha+1/(n+1)$. The interval is not needlessly cautious by more than $1/(n+1)$ in probability.

## Why nineteen

The threshold is finite if and only if $k\le n$. As $n$ is an integer, $\lceil z\rceil\le n$ is equivalent to $z\le n$, so the condition is

$$(1-\alpha)(n+1)\le n\;\Longleftrightarrow\;1\le\alpha(n+1)\;\Longleftrightarrow\;n\ge\frac{1-\alpha}{\alpha}. \tag{7}$$

For $\alpha=1/20$ this gives $n\ge19$. With 19 materials, $k=0.95\times20=19$, and $q$ is the largest observed error. With 18, $0.95\times19=18.05$ rounds up to $k=19$, and no such score exists. By the same formula, 90 percent coverage needs 9 materials and 99 percent needs 99.

One could still use the largest of 18 errors. Without ties, the new score is equally likely to hold any rank among 19, so it exceeds the other 18 with probability $1/19$. The coverage is $18/19=0.947$, just short of the target.

Could a cleverer rule, such as ten times the largest error, succeed with 18? Not if the guarantee is to hold for every error distribution. Let $T(S_1,\dots,S_n)$ be any deterministic rule that always returns a finite threshold. Build points $a_1<a_2<\dots<a_M$ one at a time, choosing each $a_{j+1}$ larger than $a_j$ and larger than every value that $T$ takes on $n$-tuples drawn, with repetition, from $a_1,\dots,a_j$. There are finitely many such tuples, so this is possible. Now draw all $n+1$ scores independently and uniformly from the $M$ points. If the new score is strictly larger than all the others, it exceeds $T$ by construction and is missed.

The scores are all distinct with probability $\prod_{j=1}^{n}(1-j/M)$, since the draw that follows $j$ distinct values must avoid those $j$ points. Given that they are distinct, the new one is the largest with probability $1/(n+1)$. Therefore

$$P(\text{miss})\ge\frac{1}{n+1}\prod_{j=1}^{n}\left(1-\frac jM\right)\;\xrightarrow[M\to\infty]{}\;\frac1{n+1}. \tag{8}$$

For $n=18$ the bound exceeds $1/20$ once the product exceeds $0.95$, which first happens at $M=3340$. For smaller $n$ the product has fewer factors and the prefactor is larger, so the bound is larger still. Nineteen is thus a limit on distribution-free guarantees from rules that always return a finite threshold, not a defect of the conformal recipe. A rule that may decline to answer escapes it: with 18 scores, returning $q=\infty$ at random with probability $1/20$ and the largest error otherwise misses with probability at most $(19/20)(1/19)=1/20$.

Against a rule such as ten times the largest error, the construction uses errors spread over an enormous range of magnitudes. An upper bound on the errors does not rescue that rule, because it is unchanged by rescaling. Take errors below 1 eV with $P(S\le t)=t^a$, $t$ in eV. Then $U=S^a$ is uniform, and the new score is missed when all 18 calibration values of $U$ lie below $10^{-a}$ times the new one, which has probability $\int_0^1(10^{-a}u)^{18}\,du=10^{-18a}/19$, or 0.052 for $a=2\times10^{-4}$. Outside knowledge can still be used in other ways. If every gap is known to lie below some value $G$, the interval $[0,G]$ is finite and always correct with no calibration at all, though it may be useless. An assumed error law can also give a finite interval from fewer materials, but the coverage then rests on that law.

## What one calibration set delivers

In practice one calibration set is drawn and then used for many predictions. Let $C$ be the fraction of new materials that its threshold covers. Assume now that the scores are independent with a continuous distribution function $F$. Then $C=F(q)$, and the variables $U_i=F(S_i)$ are independent and uniform on $[0,1]$. Since $F$ preserves order, $C$ is the $k$-th smallest of $U_1,\dots,U_n$, for $k\le n$. It is at most $c$ when at least $k$ of the $U_i$ are at most $c$:

$$P(C\le c)=\sum_{j=k}^{n}\binom nj c^j(1-c)^{n-j}. \tag{9}$$

For $n=k=19$ one term survives, $P(C\le c)=c^{19}$. The chance that the nominal 95 percent interval covers at most 90 percent of new materials is $0.9^{19}=0.135$.

The mean and variance follow from ranks. Given the calibration set, an extra uniform variable $V_1$ falls below $C$ with probability $C$. Averaged over calibration sets, this is the probability that $V_1$ has rank at most $k$ among $n+1$ variables, so $E[C]=k/(n+1)$. For the second moment, add a further variable $V_2$. If $V_1$ lies below $C$, then $C$ is the $(k+1)$-th smallest of the $n+1$ values present. The rank of $V_2$ among $n+2$ is uniform and independent of the ordering of the others, so $V_2$ also lies below $C$ with probability $(k+1)/(n+2)$. Hence

$$E[C^2]=\frac{k(k+1)}{(n+1)(n+2)}. \tag{10}$$

Subtracting the squared mean,

$$\operatorname{Var}C=\frac{k}{n+1}\cdot\frac{(k+1)(n+1)-k(n+2)}{(n+1)(n+2)}=\frac{k\,(n+1-k)}{(n+1)^2(n+2)}. \tag{11}$$

For large $n$, $k/(n+1)\to1-\alpha$ and the standard deviation tends to $\sqrt{\alpha(1-\alpha)/n}$. The number of reference calculations grows as $n$, while the spread in coverage shrinks only as $n^{-1/2}$.

## A worked example

Consider a synthetic population of 200,000 oxides with two scaled descriptors $u$ and $v$, independent and uniform on $[0,1]$. The reference gap, in eV, is

$$y=2.0+4.0\,u+0.5\sin(6v)+(0.15+0.35\,u)\,\xi, \tag{12}$$

with $\xi$ a standard normal variable for whatever the descriptors do not determine. The scatter grows with $u$, and so with the typical gap. The predictor is a cubic polynomial in $u$ and $v$ with ten coefficients, fitted by least squares to 80 separate materials. Its mean absolute error over the population is 0.28 eV.

One random calibration set of 19 has largest errors of 0.722, 0.820 and 0.843 eV. Since $k=19$, the half-width is $q=0.843$ eV (0.0310 hartree). For a new material with $u=0.9$ and $v=0.5$ the prediction is 5.82 eV, and the interval is

$$5.82\pm0.84\ \text{eV}=[4.98,\,6.66]\ \text{eV}. \tag{13}$$

Its reference gap, drawn from (12), is 6.14 eV and lies inside. This particular threshold covers 97.3 percent of the population; another set of 19 would give another figure. The figure is an average over the population: at $u=0.9$, $v=0.5$, where the scatter is large and the prediction lies 0.15 eV above the mean of (12), this interval covers about 92 percent.

To see the spread, calibration sets were drawn at random from the population, 20,000 each for $n=19$ and $99$ and 4,000 for $n=999$, with the predictor held fixed. Half-widths are given as mean ± standard deviation over the sets.

| $n$ | $k$ | half-width (eV) | s.d. of $C$, simulated | from (11) |
|---|---|---|---|---|
| 19 | 19 | 0.81 ± 0.22 | 0.048 | 0.048 |
| 99 | 95 | 0.74 ± 0.09 | 0.022 | 0.022 |
| 999 | 950 | 0.73 ± 0.03 | 0.007 | 0.007 |

The mean coverage is 0.95 in all three rows, to within 0.001. More calibration materials therefore do not raise the average coverage here; they make the coverage of a single set more dependable. The simulated chance of covering at most 90 percent is 0.138 for $n=19$, against 0.135 from (9), and 0.025 for $n=99$, where (9) also gives 0.025.

Suppose that this chance is to be at most 1 percent. Evaluating (9) for increasing $n$ gives $n=97$ as the smallest number that suffices, yet $n=99$ fails. The cause is the rounding in (2). For $n=97$, $0.95\times98=93.1$ rounds up to $k=94$, leaving three calibration errors above the threshold. For $n=99$, $k=95$ leaves four. The smaller set uses a more cautious rank, with mean coverage $94/98=0.959$. A requirement on single calibration sets should therefore be checked at the chosen $n$.

## Where the guarantee stops

**A selected class.** Marginal coverage can hide uneven coverage. With thresholds from 99 materials of the whole population, the average coverage in the class $u>0.8$ is 0.871. This class is one fifth of the population, so the rest must be covered with probability about $(0.95-0.2\times0.871)/0.8=0.97$. The scatter in (12) is largest in this class, and a common width is too narrow there. A search confined to this class would meet the lower figure.

The proof also shows the cure. If calibration and new materials are exchangeable within the class, (3) applies within it. Calibration on 19 materials of the class gives a simulated coverage of 0.950, with a mean half-width of 1.03 eV. Each class that is to have its own distribution-free finite interval needs its own 19 materials.

**Reused training data.** If the calibration materials also trained the model, $f$ has been fitted to their gaps but not to the new one, and exchangeability is lost. For a correct linear model with $p$ coefficients and uncorrelated scatter of equal variance $\sigma^2$, the residuals are the projection of the scatter onto $n-p$ dimensions. Their mean square is $\sigma^2(1-p/n)$, whereas a new material has an expected squared error of at least $\sigma^2$. The present scatter is not of equal variance, but the effect is plain: fitting the ten coefficients to 40 materials and calibrating on the same 40 gives an average coverage of 0.875 over 2,000 repetitions, instead of at least $39/41=0.951$.

**Near-copies.** A database may hold several closely related structures of one compound. Take the extreme case of 20 entries that form five independent families of four, with identical scores within a family, and a new material from a sixth family. Equation (2) gives $k=20$, so $q$ is the largest of only five independent errors. The coverage is $5/6=0.833$. In this case at least 19 families are needed, not 19 entries, and (2) should be applied to one score per family. Counting every entry can fail even with more families: 25 families of four give $n=100$, $k=96$ and a coverage of $24/26=0.923$.

**The reference level.** The interval covers the gap that the reference method would give, not the measured one. The range of (12), about 1.6 to 6.6 eV between the 1st and 99th percentiles, was chosen to resemble gaps computed with semilocal density functionals. SiO2 lies near its upper end, at roughly 6 eV, while its measured gap is roughly 9 eV. The scatter and the descriptors are invented, so the half-widths above are not predictions for real oxides.

The size of the discrepancy can still be estimated. If semilocal gaps are a rough 30 percent too small, the measured gap is $y/0.7$, on average 1.72 eV above the reference gap in this population. That is more than twice the mean half-width of 0.74 eV at $n=99$, and the same intervals then cover the measured gap with probability of only about 0.10. Lattice vibrations also shift the gap. Lowering all reference gaps by 0.15 eV, with no other offset, reduces the coverage from 0.95 to 0.93 for this predictor; raising them by the same amount leaves it at about 0.95. The asymmetry belongs to this fit, which predicts on average 0.06 eV too high; averaged over other training sets of 80 the two figures are about 0.94 and 0.93. In oxides of light elements, such as MgO, thermal and zero-point motion can lower the gap by several tenths of an eV, and the loss of coverage is then larger. These figures apply to a reference method that is otherwise accurate; a factor such as 0.7 taken from measured gaps already contains the vibrational lowering. If the factor describes only the static-lattice error, the lowering acts opposite to the underestimate: 0.15 eV offsets 9 percent of the mean 1.72 eV and raises the coverage from 0.10 to 0.15, and 0.5 eV offsets 29 percent and raises it to about 0.3.

The theorem does not care which gap is called $y$. If measured gaps of at least 19 materials, exchangeable with the new one, are used in (1), the interval covers the measured gap with the stated probability. It will be wide if $f$ still predicts semilocal values, because the systematic offset is then part of every score. Correcting the predictor narrows the interval; calibration makes its width honest.
